# Small-signal network and negative resistance of a first-order volatile memristive device: verification in Python

```python
"""
Result under test: a one-state memristive device i = h(x,v), dx/dt = f(x,v)
has, about a bias point, the admittance of a resistor Rp = 1/g in parallel
with a series branch L = 1/(b c), Rs = -a/(b c), where
  g = dh/dv, b = dh/dx, c = df/dv, a = df/dx  (taken at the bias point).
a is the natural rate at fixed voltage, ai = a - b c/g that at fixed current.
Static slope resistance: Rdc = Rp a/ai; it is negative when a and ai differ
in sign. Test devices are Joule heated: the state is the temperature T,
  i = G(T) v,   Cth dT/dt = G(T) v^2 - Gamma (T - T0).
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

T0 = 300.0           # ambient temperature, K
E_act = 0.25         # activation energy, eV
G_ref = 1e-5         # conductance at ambient, S
Gamma = 1e-6         # thermal conductance, W/K
Cth = 1e-14          # heat capacity, J/K
I_bias = 60e-6       # bias current of the activated device, A
T_fall = 40.0        # temperature scale of the falling conductance, K
rise_N = 60.0        # bias temperature rise of the second device, K
theta = E_act * e_charge / k_boltzmann


def G_activated(T, th=theta):
    return G_ref * np.exp(th * (1 / T0 - 1 / T))


def G_falling(T):
    return G_ref * np.exp(-(T - T0) / T_fall)


def heat_rate(G, T, v):
    return (G(T) * v**2 - Gamma * (T - T0)) / Cth


def slope(func, x, rel=1e-5):
    h = rel * abs(x)
    return (func(x + h) - func(x - h)) / (2 * h)


def linear_coefficients(current, rate, x, v):
    """Numerical a, b*c and g from the device equations."""
    a = slope(lambda y: rate(y, v), x)
    b = slope(lambda y: current(y, v), x)
    c = slope(lambda w: rate(x, w), v)
    g = slope(lambda w: current(x, w), v)
    return a, b * c, g


def driven_response(G, drive_kind, bias, amplitude, freq, T_start, decay):
    """Output/input ratio at the drive frequency, full nonlinear equation."""
    period = 1 / freq
    settle = int(np.ceil(25 * freq / decay)) + 1

    def drive(tau):
        return bias * (1 + amplitude * np.sin(2 * np.pi * tau))

    def rhs(tau, y):
        T = y[0]
        v = drive(tau) / G(T) if drive_kind == "current" else drive(tau)
        return [period * heat_rate(G, T, v)]

    tau = settle + np.arange(64) / 64
    sol = solve_ivp(rhs, (0, settle + 1), [T_start], method="DOP853",
                    t_eval=tau, rtol=1e-11, atol=1e-10, max_step=0.05)
    assert sol.success
    T = sol.y[0]
    out = drive(tau) / G(T) if drive_kind == "current" else drive(tau) * G(T)
    kernel = np.exp(-2j * np.pi * tau)
    return np.sum(out * kernel) / np.sum(drive(tau) * kernel)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


# ---------- activated device: operating point and network ----------
def T_at_current(I):
    return brentq(lambda T: I**2 / G_activated(T) - Gamma * (T - T0),
                  T0, 1000.0, xtol=1e-12, rtol=1e-14)


T_b = T_at_current(I_bias)
V_b = I_bias / G_activated(T_b)
a, bc, g = linear_coefficients(
    lambda T, v: G_activated(T) * v,
    lambda T, v: heat_rate(G_activated, T, v), T_b, V_b)
ai = a - bc / g
Rp, L, Rs = 1 / g, 1 / bc, -a / bc
Rdc = Rp * a / ai
R2 = Rp - Rdc
L2 = R2 / abs(ai)
f0 = np.sqrt(-a * ai) / (2 * np.pi)

# thermal closed forms against numerical derivatives
Gp_v2 = theta / T_b**2 * G_activated(T_b) * V_b**2
assert close((Gp_v2 - Gamma) / Cth, a, 1e-6)
assert close(-(Gp_v2 + Gamma) / Cth, ai, 1e-6)
# fixed-current rate obtained directly from the current-driven equation
ai_direct = slope(lambda T: heat_rate(G_activated, T,
                                      I_bias / G_activated(T)), T_b)
assert close(ai, ai_direct, 1e-6)
assert a > 0 > ai and L > 0 and Rs < 0

# another state coordinate, u = 1000 K / T, must give the same network
a_u, bc_u, g_u = linear_coefficients(
    lambda u, v: G_activated(1000 / u) * v,
    lambda u, v: -u**2 / 1000 * heat_rate(G_activated, 1000 / u, v),
    1000 / T_b, V_b)
assert close(a_u, a, 1e-6) and close(bc_u, bc, 1e-6)

# static slope from the static curve itself
Rdc_curve = slope(lambda I: I / G_activated(T_at_current(I)), I_bias, 1e-4)
assert close(Rdc, Rdc_curve, 1e-5) and Rdc < 0


def Z_parallel_form(freq):
    s = 2j * np.pi * freq
    return 1 / (1 / Rp + 1 / (Rs + s * L))


def Z_series_form(freq):
    s = 2j * np.pi * freq
    return Rdc + s * L2 * R2 / (R2 + s * L2)


Z_rows = []
for freq in (f0 / 3, f0, 3 * f0):
    Z_sim = driven_response(G_activated, "current", I_bias, 1e-3,
                            freq, T_b, abs(ai))
    assert close(Z_parallel_form(freq), Z_sim, 1e-5)
    assert close(Z_series_form(freq), Z_sim, 1e-5)
    Z_rows.append((freq, Z_sim, Z_parallel_form(freq)))
assert Z_rows[0][1].real < 0 < Z_rows[2][1].real
assert abs(Z_rows[1][1].real) < 1e-5 * abs(Z_rows[1][1])
assert all(row[1].imag > 0 for row in Z_rows)

# finite drive amplitude: error of the linear network grows quadratically
errors = [abs(driven_response(G_activated, "current", I_bias, amp, f0,
                              T_b, abs(ai)) / Z_parallel_form(f0) - 1)
          for amp in (0.05, 0.10)]
assert abs(errors[1] / errors[0] - 4) < 0.4

# ---------- temperature window of negative slope ----------
root = np.sqrt(1 - 4 * T0 / theta)
T_on, T_off = theta / 2 * (1 - root), theta / 2 * (1 + root)


def static_voltage(T, th=theta):
    return np.sqrt(Gamma * (T - T0) / G_activated(T, th))


peak = minimize_scalar(lambda T: -static_voltage(T), bounds=(301, 600),
                       method="bounded", options={"xatol": 1e-8})
valley = minimize_scalar(static_voltage, bounds=(1000, 5000),
                         method="bounded", options={"xatol": 1e-8})
assert abs(peak.x - T_on) < 1e-3 and abs(valley.x - T_off) < 1e-1
V_on = static_voltage(T_on)
I_on = G_activated(T_on) * V_on
T_grid = np.linspace(T0 + 0.1, 3000, 20000)
assert np.all(np.diff(static_voltage(T_grid, 0.98 * 4 * T0)) > 0)
assert np.any(np.diff(static_voltage(T_grid, 1.02 * 4 * T0)) < 0)
E_min = 4 * k_boltzmann * T0 / e_charge

# ---------- second device: conductance falls on heating ----------
T_n = T0 + rise_N
V_n = np.sqrt(Gamma * rise_N / G_falling(T_n))
I_n = G_falling(T_n) * V_n
a_n, bc_n, g_n = linear_coefficients(
    lambda T, v: G_falling(T) * v,
    lambda T, v: heat_rate(G_falling, T, v), T_n, V_n)
ai_n = a_n - bc_n / g_n
Rdc_n = a_n / (g_n * ai_n)
C_n, R_n = -bc_n / a_n**2, a_n / bc_n
assert a_n < 0 < ai_n and C_n > 0 and R_n > 0


def I_static_falling(V):
    T = brentq(lambda T: G_falling(T) * V**2 - Gamma * (T - T0),
               T0, 1000.0, xtol=1e-12, rtol=1e-14)
    return G_falling(T) * V


Gdc_curve = slope(I_static_falling, V_n, 1e-4)
assert close(1 / Rdc_n, Gdc_curve, 1e-5) and Gdc_curve < 0
f0_n = np.sqrt(-a_n * ai_n) / (2 * np.pi)
for freq in (f0_n / 3, f0_n, 3 * f0_n):
    s = 2j * np.pi * freq
    Y_rc = Gdc_curve + s * C_n / (1 + s * R_n * C_n)
    Y_sim = driven_response(G_falling, "voltage", V_n, 1e-3,
                            freq, T_n, abs(a_n))
    assert close(Y_rc, Y_sim, 1e-5)
    assert (Y_sim.real < 0) == (freq < f0_n) or freq == f0_n
    if freq == f0_n:
        assert abs(Y_sim.real) < 1e-5 * abs(Y_sim)


# ---------- series load resistor ----------
def loaded_rate(G, T_bias, V, I, R_load):
    V_source = V + R_load * I
    return slope(lambda T: heat_rate(G, T, V_source / (1 + R_load * G(T))),
                 T_bias)


load_rates = []
for G, T_x, V_x, I_x, a_x, ai_x, g_x, Rdc_x, kind in (
        (G_activated, T_b, V_b, I_bias, a, ai, g, Rdc, "S"),
        (G_falling, T_n, V_n, I_n, a_n, ai_n, g_n, Rdc_n, "N")):
    for factor in (0.9, 1.1):
        R_x = factor * abs(Rdc_x)
        direct = loaded_rate(G, T_x, V_x, I_x, R_x)
        mean = (a_x + R_x * g_x * ai_x) / (1 + R_x * g_x)
        assert abs(direct - mean) < 1e-6 * abs(a_x)
        stable_expected = factor > 1 if kind == "S" else factor < 1
        assert (direct < 0) == stable_expected
        load_rates.append((kind, factor, direct))

# ---------- capacitance across the activated device ----------
R_load = 1e4
V_source = V_b + R_load * I_bias
G_t = g + 1 / R_load
C_crit = G_t / a
f_crit = np.sqrt((bc - a * G_t) / C_crit) / (2 * np.pi)


def circuit_eigenvalues(C_par):
    def node(T, v):
        return ((V_source - v) / R_load - G_activated(T) * v) / C_par

    def heat(T, v):
        return heat_rate(G_activated, T, v)

    jac = [[slope(lambda T: fn(T, V_b), T_b),
            slope(lambda v: fn(T_b, v), V_b)] for fn in (heat, node)]
    return np.linalg.eigvals(np.array(jac))


at_crit = circuit_eigenvalues(C_crit)
assert np.max(np.abs(at_crit.real)) < 1e-5 * np.max(np.abs(at_crit.imag))
assert close(np.max(at_crit.imag) / (2 * np.pi), f_crit, 1e-5)
assert np.max(circuit_eigenvalues(0.8 * C_crit).real) < 0
assert np.max(circuit_eigenvalues(1.2 * C_crit).real) > 0

# ---------- printed numbers ----------
print(f"Ambient temperature: {T0:.0f} K")
print(f"Activation energy: {E_act:.2f} eV")
print(f"Activation energy / k: {theta:.1f} K")
print(f"Conductance at ambient: {G_ref*1e6:.1f} uS")
print(f"Thermal conductance: {Gamma*1e6:.1f} uW/K")
print(f"Heat capacity: {Cth*1e15:.1f} fJ/K")
print(f"Bias current: {I_bias*1e6:.1f} uA")
print(f"Bias temperature: {T_b:.3f} K")
print(f"Bias voltage: {V_b:.4f} V")
print(f"Frozen-state conductance g: {g*1e6:.3f} uS")
print(f"G' v^2 at bias: {Gp_v2*1e6:.4f} uW/K")
print(f"Fixed-voltage rate a: {a*1e-6:.3f} 1/us")
print(f"Fixed-current rate ai: {ai*1e-6:.3f} 1/us")
print(f"Product b c: {bc:.1f} S/s")
print(f"Parallel resistor Rp: {Rp*1e-3:.4f} kOhm")
print(f"Branch inductance L: {L*1e6:.3f} uH")
print(f"Branch resistance Rs: {Rs*1e-3:.4f} kOhm")
print(f"Static slope Rdc, formula: {Rdc*1e-3:.4f} kOhm")
print(f"Static slope Rdc, static curve: {Rdc_curve*1e-3:.4f} kOhm")
print(f"Second form, R': {R2*1e-3:.4f} kOhm")
print(f"Second form, L': {L2*1e6:.3f} uH")
print(f"Zero-real-part frequency f0: {f0*1e-6:.3f} MHz")
for freq, zs, zn in Z_rows:
    print(f"Z at {freq*1e-6:.3f} MHz, simulated: "
          f"{zs.real*1e-3:.4f} {zs.imag*1e-3:+.4f}j kOhm")
    print(f"Z at {freq*1e-6:.3f} MHz, network: "
          f"{zn.real*1e-3:.4f} {zn.imag*1e-3:+.4f}j kOhm")
print(f"Network error at f0, 5 % current swing: {errors[0]*100:.3f} %")
print(f"Network error at f0, 10 % current swing: {errors[1]*100:.3f} %")
print(f"Least activation energy for NDR: {E_min:.4f} eV")
print(f"NDR onset temperature: {T_on:.2f} K")
print(f"NDR upper temperature (model only): {T_off:.0f} K")
print(f"Onset voltage: {V_on:.4f} V")
print(f"Onset current: {I_on*1e6:.2f} uA")
print(f"N device: temperature scale {T_fall:.0f} K, rise {rise_N:.0f} K")
print(f"N device: bias voltage {V_n:.4f} V, current {I_n*1e6:.3f} uA")
print(f"N device: a {a_n*1e-6:.2f} 1/us, ai {ai_n*1e-6:.2f} 1/us")
print(f"N device: g {g_n*1e6:.4f} uS, 1/Rdc {Gdc_curve*1e6:.4f} uS")
print(f"N device: Rdc {Rdc_n*1e-3:.1f} kOhm")
print(f"N device: branch C {C_n*1e15:.3f} fF, R {R_n*1e-3:.2f} kOhm")
print(f"N device: zero-real-part frequency {f0_n*1e-6:.3f} MHz")
for kind, factor, rate in load_rates:
    print(f"{kind} device, load {factor:.1f} |Rdc|: "
          f"rate {rate*1e-6:.3f} 1/us")
print(f"Load resistor with capacitor: {R_load*1e-3:.1f} kOhm")
print(f"Source voltage: {V_source:.4f} V")
print(f"Critical parallel capacitance: {C_crit*1e12:.4f} pF")
print(f"Frequency at the stability limit: {f_crit*1e-6:.3f} MHz")
print("finished without a failed check")
```

Output:

```
Ambient temperature: 300 K
Activation energy: 0.25 eV
Activation energy / k: 2901.1 K
Conductance at ambient: 10.0 uS
Thermal conductance: 1.0 uW/K
Heat capacity: 10.0 fJ/K
Bias current: 60.0 uA
Bias temperature: 364.720 K
Bias voltage: 1.0787 V
Frozen-state conductance g: 55.624 uS
G' v^2 at bias: 1.4115 uW/K
Fixed-voltage rate a: 41.152 1/us
Fixed-current rate ai: -241.152 1/us
Product b c: 15702.9 S/s
Parallel resistor Rp: 17.9778 kOhm
Branch inductance L: 63.682 uH
Branch resistance Rs: -2.6207 kOhm
Static slope Rdc, formula: -3.0679 kOhm
Static slope Rdc, static curve: -3.0679 kOhm
Second form, R': 21.0457 kOhm
Second form, L': 87.271 uH
Zero-real-part frequency f0: 15.855 MHz
Z at 5.285 MHz, simulated: -2.6762 +2.8440j kOhm
Z at 5.285 MHz, network: -2.6762 +2.8440j kOhm
Z at 15.855 MHz, simulated: 0.0000 +7.4265j kOhm
Z at 15.855 MHz, network: 0.0000 +7.4265j kOhm
Z at 47.564 MHz, simulated: 9.6785 +10.2852j kOhm
Z at 47.564 MHz, network: 9.6785 +10.2852j kOhm
Network error at f0, 5 % current swing: 0.112 %
Network error at f0, 10 % current swing: 0.450 %
Least activation energy for NDR: 0.1034 eV
NDR onset temperature: 339.80 K
NDR upper temperature (model only): 2561 K
Onset voltage: 1.1324 V
Onset current: 35.15 uA
N device: temperature scale 40 K, rise 60 K
N device: bias voltage 5.1856 V, current 11.571 uA
N device: a -250.00 1/us, ai 50.00 1/us
N device: g 2.2313 uS, 1/Rdc -0.4463 uS
N device: Rdc -2240.8 kOhm
N device: branch C 10.710 fF, R 373.47 kOhm
N device: zero-real-part frequency 17.794 MHz
S device, load 0.9 |Rdc|: rate 3.567 1/us
S device, load 1.1 |Rdc|: rate -3.465 1/us
N device, load 0.9 |Rdc|: rate -4.545 1/us
N device, load 1.1 |Rdc|: rate 3.846 1/us
Load resistor with capacitor: 10.0 kOhm
Source voltage: 1.6787 V
Critical parallel capacitance: 3.7817 pF
Frequency at the stability limit: 7.892 MHz
finished without a failed check
```
